# Chern number as an obstruction to smooth Bloch gauges and localized Wannier functions: test program

```python
"""
Result under test: an isolated 2D band with Chern number C != 0 has no smooth
periodic Bloch gauge, and no Wannier function with a finite second moment
(hence no exponentially localized one).

Model: magnetic topological-insulator film on a square grid of cell a.
Two decoupled blocks s = -1, +1 with H_s(k) = d(k).sigma,
  d = (t sin kx, t sin ky, g + s*(m0 + b*(2 - cos kx - cos ky))),
t = velocity parameter / a, b = 2*B/a^2, g = exchange, m0 = hybridization.
Momenta kx, ky are in units 1/a. The lower band of each block is studied.
P = band projector, u = normalized state, w(R) = Wannier function,
A = i<u|grad u>, Omega = curl A, C = integral of Omega / (2 pi).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

a = 1.0            # nm, model cell
velocity = 0.30    # eV nm
B = 0.20           # eV nm^2
m0 = 0.010         # eV
g = 0.050          # eV
t = velocity / a
b = 2 * B / a**2
CHERN, TRIVIAL = -1, +1      # block labels s
UP, DOWN = 0, 1              # trial orbitals


def mesh(n, shift):
    k = 2 * np.pi * (np.arange(n) + shift) / n
    return np.meshgrid(k, k, indexing="ij")


def dvec(kx, ky, s):
    mass = m0 + b * (2 - np.cos(kx) - np.cos(ky))
    return t * np.sin(kx), t * np.sin(ky), g + s * mass


def energy(kx, ky, s):
    x, y, z = dvec(kx, ky, s)
    return np.sqrt(x**2 + y**2 + z**2)


def projector(kx, ky, s):
    x, y, z = dvec(kx, ky, s)
    e = np.sqrt(x**2 + y**2 + z**2)
    p = np.empty(np.shape(e) + (2, 2), complex)
    p[..., 0, 0] = (1 - z / e) / 2
    p[..., 1, 1] = (1 + z / e) / 2
    p[..., 0, 1] = -(x - 1j * y) / (2 * e)
    p[..., 1, 0] = -(x + 1j * y) / (2 * e)
    return p


def gauge(kx, ky, s, trial):
    """Normalized projection of a fixed trial orbital on the band."""
    v = projector(kx, ky, s)[..., :, trial]
    return v / np.linalg.norm(v, axis=-1, keepdims=True)


def curvature(kx, ky, s, h=1e-4):
    """Gauge-free curvature i Tr P [dP/dkx, dP/dky]."""
    p = projector(kx, ky, s)
    px = (projector(kx + h, ky, s) - projector(kx - h, ky, s)) / (2 * h)
    py = (projector(kx, ky + h, s) - projector(kx, ky - h, s)) / (2 * h)
    return (1j * np.trace(p @ (px @ py - py @ px), axis1=-2, axis2=-1)).real


# The projector belongs to the lower eigenvector found by diagonalization.
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
for s in (CHERN, TRIVIAL):
    x, y, z = dvec(0.7, -0.4, s)
    vec = np.linalg.eigh(x * sx + y * sy + z * sz)[1][:, 0]
    assert np.allclose(np.outer(vec, vec.conj()), projector(0.7, -0.4, s))

# Curvature from the projector equals -2 Im <dx u|dy u> in a local gauge.
h = 1e-4
for kx, ky in ((0.3, 0.2), (1.5, -2.0), (-0.15, 0.1)):
    ux = (gauge(kx + h, ky, CHERN, UP) - gauge(kx - h, ky, CHERN, UP)) / (2*h)
    uy = (gauge(kx, ky + h, CHERN, UP) - gauge(kx, ky - h, CHERN, UP)) / (2*h)
    assert np.isclose(-2 * np.vdot(ux, uy).imag, curvature(kx, ky, CHERN),
                      rtol=1e-4, atol=1e-6)

# Chern numbers by quadrature of the curvature.
KX, KY = mesh(400, 0.5)
omega = {s: curvature(KX, KY, s) for s in (CHERN, TRIVIAL)}
chern = {s: 2 * np.pi * omega[s].mean() for s in omega}
assert abs(chern[CHERN] - 1) < 1e-4 and abs(chern[TRIVIAL]) < 1e-4


# Vortices of two different gauges; their windings must add up to C.
def winding(centre, s, trial, radius=1e-3, points=400):
    phi = 2 * np.pi * np.arange(points) / points
    u = gauge(centre[0] + radius * np.cos(phi),
              centre[1] + radius * np.sin(phi), s, trial)
    overlap = np.sum(u.conj() * np.roll(u, -1, axis=0), axis=1)
    return np.angle(overlap).sum() / (2 * np.pi)


corners = {"Gamma": (0, 0), "X": (np.pi, 0), "Y": (0, np.pi),
           "M": (np.pi, np.pi)}
wind = {tr: {c: winding(q, CHERN, tr) for c, q in corners.items()}
        for tr in (UP, DOWN)}
for tr in (UP, DOWN):
    assert abs(sum(wind[tr].values()) - chern[CHERN]) < 2e-3
assert all(abs(winding(q, TRIVIAL, DOWN)) < 2e-3 for q in corners.values())


# Wannier densities |w(R)|^2 on an n x n mesh that avoids the vortices.
def wannier_density(n, s, trial):
    kx, ky = mesh(n, 0.5)
    w = np.fft.ifft2(gauge(kx, ky, s, trial), axes=(0, 1))
    return np.sum(np.abs(w)**2, axis=-1)


def cells(n):
    r = np.fft.fftfreq(n) * n
    return np.meshgrid(r, r, indexing="ij")


def moment(density):
    rx, ry = cells(len(density))
    return a**2 * np.sum((rx**2 + ry**2) * density)


# Parseval identity in a smooth, deliberately twisted gauge of the C = 0 band:
# zone average of <dx u|dy u> equals the real number sum x y |w|^2.
n = 512
kx, ky = mesh(n, 0.5)
twist = 0.7 * np.sin(kx + ky) + 0.2 * np.cos(2 * kx - ky)
u = gauge(kx, ky, TRIVIAL, DOWN) * np.exp(1j * twist)[..., None]


def derivative(f, axis):
    step = 2 * np.pi / n
    near = np.roll(f, -1, axis) - np.roll(f, 1, axis)
    far = np.roll(f, -2, axis) - np.roll(f, 2, axis)
    return (8 * near - far) / (12 * step)


integrand = np.sum(derivative(u, 0).conj() * derivative(u, 1), axis=-1)
k_side = integrand.mean()
w2 = np.sum(np.abs(np.fft.ifft2(u, axes=(0, 1)))**2, axis=-1)
rx, ry = cells(n)
r_side = np.sum(rx * ry * w2)
local_imag = np.abs(integrand.imag).mean()
assert abs(k_side - r_side) < 1e-4 and abs(r_side) > 0.05
assert local_imag > 0.01      # the cancellation is global, not pointwise

# Mesh doubling: second moment converges for C = 0, grows as log for C = 1.
sizes = (256, 512, 1024)
dens_c = {n: wannier_density(n, CHERN, UP) for n in sizes}
dens_t = {n: wannier_density(n, TRIVIAL, DOWN) for n in sizes}
mom_c = [moment(dens_c[n]) for n in sizes]
mom_t = [moment(dens_t[n]) for n in sizes]
mom_3 = [moment(wannier_density(n, CHERN, DOWN)) for n in sizes[1:]]
growth = a**2 * np.log(2) / (2 * np.pi)
assert np.allclose(np.diff(mom_c), growth, rtol=0.03)
assert np.isclose(mom_3[1] - mom_3[0], 3 * growth, rtol=0.03)
assert abs(mom_t[2] - mom_t[1]) < 1e-6

# Algebraic tail |w| -> a^2 / (2 pi R^2), in two directions.
big_c, big_t = dens_c[1024], dens_t[1024]
for i, j in ((100, 0), (60, 80)):
    assert abs(np.sqrt(big_c[i, j]) * 2 * np.pi * (i*i + j*j) - 1) < 0.02
rx, ry = cells(1024)
outside = rx**2 + ry**2 > (50 / a)**2
weight_c, weight_t = big_c[outside].sum(), big_t[outside].sum()
weight_law = a**2 / (4 * np.pi * 50**2)
assert abs(weight_c / weight_law - 1) < 0.05


# Exponential rates against the complex momentum where the energy vanishes.
def rate_from_profile(f):
    """Local log slopes at 60 and 120 cells, with the 1/R term removed."""
    def slope(r):
        return np.log(f[r - 5] / f[r + 5]) / 10
    return (2 * slope(120) - slope(60)) / a


def rate_from_zero(s):
    def gap_function(q):
        return t * np.sinh(q) - (g + s * (m0 + b * (1 - np.cosh(q))))
    return brentq(gap_function, 0.01, 0.6) / a


rate_w = rate_from_profile(np.sqrt(big_t[:, 0]))
KX2, KY2 = mesh(1024, 0.5)
hop = np.abs(np.fft.ifft2(-energy(KX2, KY2, CHERN)))[:, 0]
rate_hop = rate_from_profile(hop)
zero_t, zero_c = rate_from_zero(TRIVIAL), rate_from_zero(CHERN)
assert abs(rate_w / zero_t - 1) < 0.03
assert abs(rate_hop / zero_c - 1) < 0.03

# Full four-band film: surface asymmetry V and hexagonal warping included.
V = 0.005          # eV
warping = 0.25     # eV nm^3
one = np.eye(2)


def film(n, v, lam):
    kx, ky = mesh(n, 0.0)
    x, y = np.sin(kx), np.sin(ky)
    mass = m0 + b * (2 - np.cos(kx) - np.cos(ky))
    cubic = lam / a**3 * x * (x**2 - 3 * y**2)
    terms = ((t * x, np.kron(sz, sx)), (t * y, np.kron(sz, sy)),
             (mass, np.kron(sx, one)), (g + 0 * x, np.kron(one, sz)),
             (v + 0 * x, np.kron(sz, one)), (cubic, np.kron(sz, sz)))
    ham = sum(c[..., None, None] * m for c, m in terms)
    return np.linalg.eigh(ham)


def plaquette_chern(u):
    def link(p, q):
        return np.sum(p.conj() * q, axis=-1)
    u1 = np.roll(u, -1, 0)
    u2 = np.roll(u1, -1, 1)
    u3 = np.roll(u, -1, 1)
    loop = link(u, u1) * link(u1, u2) * link(u2, u3) * link(u3, u)
    return -np.angle(loop).sum() / (2 * np.pi)


e0, v0 = film(160, 0.0, 0.0)
kx, ky = mesh(160, 0.0)
assert np.allclose(e0[..., 1], -energy(kx, ky, CHERN))
assert np.allclose(e0[..., 0], -energy(kx, ky, TRIVIAL))
e1, v1 = film(160, V, warping)
gaps0 = [(e0[..., i + 1] - e0[..., i]).min() * 1e3 for i in (0, 1)]
gaps1 = [(e1[..., i + 1] - e1[..., i]).min() * 1e3 for i in (0, 1)]
film_c0 = plaquette_chern(v0[..., 1])
film_c1 = plaquette_chern(v1[..., 1])
assert min(gaps1) > 10
assert abs(film_c0 - chern[CHERN]) < 1e-3
assert abs(film_c1 - chern[CHERN]) < 1e-3


# Thermal occupation at mid-gap chemical potential, both blocks.
def hall(temperature):
    kt = const.k * temperature / const.e
    return sum(2 * np.pi * np.mean(omega[s] *
               np.tanh(energy(KX, KY, s) / (2 * kt))) for s in omega)


# Coulomb energy at the Dirac length if a medium with a rough dielectric
# constant eps_r filled all space. In a thin film the field leaves the film,
# so screening is weaker and the energy is larger.
eps_r = 50.0
dirac_length = velocity / (g - m0)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r
                     * dirac_length * 1e-9) * 1e3

print(f"cell a = {a:.2f} nm, velocity parameter = {velocity:.2f} eV nm")
print(f"B = {B:.2f} eV nm^2, m0 = {m0*1e3:.0f} meV, g = {g*1e3:.0f} meV")
print(f"t = {t:.2f} eV, b = {b:.2f} eV")
print(f"Dirac length of C=1 block = {dirac_length:.2f} nm")
print(f"C from curvature, upper valence band = {chern[CHERN]:.5f}")
print(f"C from curvature, lower valence band = {chern[TRIVIAL]:.5f}")
for tr, name in ((UP, "up"), (DOWN, "down")):
    row = ", ".join(f"{c} {round(x) + 0:d}" for c, x in wind[tr].items())
    print(f"windings, trial {name}: {row}")
    print(f"  unrounded sum = {sum(wind[tr].values()):.4f}")
print("Parseval test, twisted smooth gauge, C=0 band (units a^2):")
print(f"  k side: real {k_side.real:.5f}, |imag| {abs(k_side.imag):.1e}")
print(f"  R side: {r_side:.5f}; mean local |imag| {local_imag:.4f}")
print("second moment of w (nm^2) by mesh:")
for n, mc, mt in zip(sizes, mom_c, mom_t):
    print(f"  {n:4d} x {n:<4d}  C=1: {mc:.4f}   C=0: {mt:.6f}")
print(f"growth per doubling, C=1: {mom_c[1]-mom_c[0]:.4f}, "
      f"{mom_c[2]-mom_c[1]:.4f} nm^2")
print(f"predicted growth, one vortex = {growth:.4f} nm^2")
print(f"growth, three vortices = {mom_3[1]-mom_3[0]:.4f} nm^2 "
      f"(predicted {3*growth:.4f})")
print(f"last mesh shift, C=0: {abs(mom_t[2]-mom_t[1]):.1e} nm^2")
print("R (nm), |w| C=1, |w| 2 pi R^2/a^2, |w| C=0:")
for r in (25, 50, 100):
    wc, wt = np.sqrt(big_c[r, 0]), np.sqrt(big_t[r, 0])
    print(f"  {r*a:4.0f}  {wc:.3e}  {wc*2*np.pi*r*r:.4f}  {wt:.2e}")
print(f"weight beyond 50 nm, C=1: {weight_c:.3e} (law {weight_law:.3e})")
print(f"weight beyond 50 nm, C=0: {weight_t:.2e}")
print(f"decay rate of w, C=0: {rate_w:.4f} 1/nm (zero of E {zero_t:.4f})")
print(f"decay length of w, C=0: {1/zero_t:.2f} nm")
print(f"decay rate of hopping, C=1: {rate_hop:.4f} 1/nm "
      f"(zero of E {zero_c:.4f})")
print(f"hopping at 50 nm, C=1 band: {hop[50]*1e3:.2e} meV")
print(f"film gaps below/above band: {gaps0[0]:.1f}, {gaps0[1]:.1f} meV")
print(f"added asymmetry = {V*1e3:.0f} meV, warping = {warping:.2f} eV nm^3")
print(f"film gaps with both: {gaps1[0]:.1f}, {gaps1[1]:.1f} meV")
print(f"film C without, with both = {film_c0:.4f}, {film_c1:.4f}")
for temp in (4, 77, 300):
    print(f"Hall conductance at {temp} K = {hall(temp):.5f} e^2/h")
print(f"Coulomb energy at Dirac length, bulk screening = {coulomb:.1f} meV "
      f"(eps_r {eps_r:.0f})")
print("OK")
```

Printed output:

```
cell a = 1.00 nm, velocity parameter = 0.30 eV nm
B = 0.20 eV nm^2, m0 = 10 meV, g = 50 meV
t = 0.30 eV, b = 0.40 eV
Dirac length of C=1 block = 7.50 nm
C from curvature, upper valence band = 1.00000
C from curvature, lower valence band = -0.00000
windings, trial up: Gamma 1, X 0, Y 0, M 0
  unrounded sum = 1.0000
windings, trial down: Gamma 0, X 1, Y 1, M -1
  unrounded sum = 1.0000
Parseval test, twisted smooth gauge, C=0 band (units a^2):
  k side: real 0.20841, |imag| 8.7e-19
  R side: 0.20841; mean local |imag| 0.0353
second moment of w (nm^2) by mesh:
   256 x 256   C=1: 0.8019   C=0: 0.109256
   512 x 512   C=1: 0.9123   C=0: 0.109256
  1024 x 1024  C=1: 1.0227   C=0: 0.109256
growth per doubling, C=1: 0.1105, 0.1104 nm^2
predicted growth, one vortex = 0.1103 nm^2
growth, three vortices = 0.3310 nm^2 (predicted 0.3310)
last mesh shift, C=0: 2.8e-17 nm^2
R (nm), |w| C=1, |w| 2 pi R^2/a^2, |w| C=0:
    25  2.684e-04  1.0541  6.06e-06
    50  6.462e-05  1.0150  2.73e-08
   100  1.599e-05  1.0045  1.50e-12
weight beyond 50 nm, C=1: 3.226e-05 (law 3.183e-05)
weight beyond 50 nm, C=0: 5.85e-13
decay rate of w, C=0: 0.1772 1/nm (zero of E 0.1779)
decay length of w, C=0: 5.62 nm
decay rate of hopping, C=1: 0.1462 1/nm (zero of E 0.1473)
hopping at 50 nm, C=1 band: 1.85e-06 meV
film gaps below/above band: 20.0, 80.0 meV
added asymmetry = 5 meV, warping = 0.25 eV nm^3
film gaps with both: 22.4, 77.6 meV
film C without, with both = 1.0000, 1.0000
Hall conductance at 4 K = 1.00000 e^2/h
Hall conductance at 77 K = 0.99961 e^2/h
Hall conductance at 300 K = 0.90342 e^2/h
Coulomb energy at Dirac length, bulk screening = 3.8 meV (eps_r 50)
OK
```
